# Occupancy-weighted symmetric orthogonalisation of atomic orbitals as a least-squares problem: a program that tests the result

```python
"""Occupancy-weighted symmetric orthogonalisation.

Result under test: for orbitals phi_i (columns of Phi) with overlap S and
positive weights w_i, the orthonormal set phi'_i that minimises
    J = sum_i w_i |phi'_i - phi_i|^2
is Phi' = Phi T with T = W (W S W)^(-1/2), W = diag(w_i).
Equal weights give Loewdin's S^(-1/2); weights whose successive ratios tend
to zero give Gram-Schmidt in order of falling weight; two groups with a
vanishing weight ratio give Schmidt between groups, weighted within each.
Z_ij = <phi_i|phi'_j> obeys w_i Z_ij = w_j conj(Z_ji).
The molecular example is water, restricted Hartree-Fock in the 6-31G basis.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import minimize
from scipy.spatial.transform import Rotation
from pyscf import gto, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)


def matrix_power(matrix, power):
    values, vectors = np.linalg.eigh(matrix)
    return (vectors * values**power) @ vectors.conj().T


def weighted_transform(overlap, weights):
    """The derived formula."""
    W = np.diag(weights)
    return W @ matrix_power(W @ overlap @ W, -0.5)


def polar_isometry(matrix):
    """Polar factor from singular vectors; stable for extreme weights."""
    left, _, right = np.linalg.svd(matrix, full_matrices=False)
    return left @ right


def loss(new, old, weights):
    return float(np.sum(weights * np.sum(abs(new - old)**2, axis=0)))


def minimise_directly(old, weights):
    """Search over all orthonormal sets in the full complex space."""
    size = old.size

    def isometry(x):
        X = (x[:size] + 1j * x[size:]).reshape(old.shape)
        return X @ matrix_power(X.conj().T @ X, -0.5)

    result = minimize(lambda x: loss(isometry(x), old, weights),
                      rng.normal(size=2 * size), method="BFGS",
                      jac="3-point", options={"gtol": 1e-7, "maxiter": 500})
    return isometry(result.x), result.fun


def gram_schmidt(vectors):
    done = []
    for column in vectors.T:
        rest = column.copy()
        for q in done:
            rest = rest - q * np.vdot(q, rest)
        done.append(rest / np.linalg.norm(rest))
    return np.array(done).T


# ---- Two real orbitals: rotation angles against the closed expression
s = 0.6
pair_overlap = np.array([[1.0, s], [s, 1.0]])
print(f"Two orbitals, overlap s = {s:.2f} (dimensionless)")
for ratio in (1.0, 10.0, 100.0):
    T = weighted_transform(pair_overlap, np.array([ratio, 1.0]))
    Z = pair_overlap @ T
    alpha, beta = np.arcsin(Z[0, 1]), np.arcsin(Z[1, 0])
    assert abs(np.tan(alpha) - s / (ratio + np.sqrt(1 - s**2))) < 1e-10
    assert abs(alpha + beta - np.arcsin(s)) < 1e-10
    print(f"  w1/w2 = {ratio:5.0f}: turn of 1 = {np.degrees(alpha):7.4f} deg,"
          f" turn of 2 = {np.degrees(beta):7.4f} deg")

# ---- Three complex orbitals in a five-dimensional space
vectors = rng.normal(size=(5, 3)) + 1j * rng.normal(size=(5, 3))
vectors = vectors + 1.2 * (rng.normal(size=(5, 1)) + 1j)
vectors = vectors / np.linalg.norm(vectors, axis=0)
S3 = vectors.conj().T @ vectors
w3 = np.array([2.0, 1.0, 0.3])
best, best_loss = minimise_directly(vectors, w3)
formula = vectors @ weighted_transform(S3, w3)
W3 = np.diag(w3)
predicted_loss = (np.sum(w3 * (np.diag(S3).real + 1))
                  - 2 * np.trace(matrix_power(W3 @ S3 @ W3, 0.5)).real)
orbital_error = np.max(abs(best - formula))
assert orbital_error < 1e-4
assert abs(best_loss - predicted_loss) < 1e-7
WZ = W3 @ (vectors.conj().T @ best)
assert np.max(abs(WZ - WZ.conj().T)) < 1e-4
assert np.min(np.linalg.eigvalsh((WZ + WZ.conj().T) / 2)) > 0

equal_best, _ = minimise_directly(vectors, np.ones(3))
equal_error = np.max(abs(equal_best - vectors @ matrix_power(S3, -0.5)))
assert equal_error < 1e-4

# Rescaling an orbital acts like rescaling its weight.
scale = np.array([0.5, 1.0, 2.0])
scaled_best, _ = minimise_directly(vectors * scale, w3 / scale)
assert np.max(abs(scaled_best - formula)) < 1e-4

print("Three complex orbitals in five dimensions, weights", w3)
print(f"  minimum loss, direct search = {best_loss:.8f} (dimensionless)")
print(f"  minimum loss, formula       = {predicted_loss:.8f} (dimensionless)")
print(f"  largest orbital difference  = {orbital_error:.1e} (dimensionless)")
print(f"  same, equal weights/Loewdin = {equal_error:.1e} (dimensionless)")

# ---- Ordered extreme weights against explicit Gram-Schmidt
schmidt = gram_schmidt(vectors)
schmidt_errors = []
print("Weights (1, e, e^2): largest difference from Gram-Schmidt")
for eps in (1e-1, 1e-2, 1e-3):
    w = np.array([1.0, eps, eps**2])
    new = polar_isometry(vectors * w)
    Z = vectors.conj().T @ new
    for i in range(3):
        for j in range(i + 1, 3):
            assert abs(Z[i, j]) <= w[j] / w[i] + 1e-9
    schmidt_errors.append(np.max(abs(new - schmidt)))
    print(f"  e = {eps:.0e}: {schmidt_errors[-1]:.3e} (dimensionless)")
assert 8 < schmidt_errors[1] / schmidt_errors[2] < 12

# Another route to vanishing weights leads to another limit.
shared = polar_isometry(vectors * np.array([1.0, 1e-5, 1e-5]))
first = schmidt[:, :1]
projected = vectors[:, 1:] - first @ (first.conj().T @ vectors[:, 1:])
lowdin_rest = projected @ matrix_power(projected.conj().T @ projected, -0.5)
assert np.max(abs(shared - np.hstack([first, lowdin_rest]))) < 1e-3
route_gap = np.max(abs(shared - schmidt))
assert route_gap > 0.01
print(f"  weights (1, e, e), e = 1e-5: {route_gap:.4f} (dimensionless)")

# ---- Water
BOND, ANGLE = 0.96, 104.5
half = np.radians(ANGLE / 2)
geometry = BOND * np.array([[0, 0, 0],
                            [0, np.sin(half), np.cos(half)],
                            [0, -np.sin(half), np.cos(half)]])


def run_water(coordinates):
    mol = gto.M(atom=[(a, tuple(x)) for a, x in zip("OHH", coordinates)],
                basis="6-31g", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad = 1e-11, 1e-7
    mf.kernel()
    assert mf.converged
    S_ao = mol.intor("int1e_ovlp")
    P_ao = S_ao @ mf.make_rdm1() @ S_ao
    return mol, mf, S_ao, P_ao


def pre_orbitals(mol, S_ao, P_ao):
    """Diagonalise the m-averaged density block of each atom and l."""
    labels = mol.ao_labels(fmt=None)
    columns, names, atoms, weights = [], [], [], []
    for atom in range(mol.natm):
        for l, letter in enumerate("sp"):
            members = [k for k, t in enumerate(labels)
                       if t[0] == atom and t[2][-1] == letter]
            if not members:
                continue
            components = sorted({labels[k][3] for k in members})
            sets = [[k for k in members if labels[k][3] == m]
                    for m in components]
            P_mean = np.mean([P_ao[np.ix_(k, k)] for k in sets], axis=0)
            S_mean = np.mean([S_ao[np.ix_(k, k)] for k in sets], axis=0)
            occupancies, shapes = eigh(P_mean, S_mean)
            for n in range(len(occupancies)):
                for k in sets:
                    column = np.zeros(len(labels))
                    column[k] = shapes[:, -1 - n]
                    columns.append(column)
                    names.append(f"{mol.atom_symbol(atom)} {n+1+l}{letter}")
                    atoms.append(atom)
                    weights.append(occupancies[-1 - n])
    return (np.array(columns).T, np.array(names), np.array(atoms),
            np.array(weights))


def oxygen_charge(populations, atoms):
    return 8 - np.sum(populations[atoms == 0])


mol, mf, S_ao, P_ao = run_water(geometry)
C, names, atoms, weights = pre_orbitals(mol, S_ao, P_ao)
S = C.T @ S_ao @ C
P = C.T @ P_ao @ C
F = C.T @ mf.get_fock() @ C
minimal = np.isin(names, ["O 1s", "O 2s", "O 2p", "H 1s"])
A, B = np.where(minimal)[0], np.where(~minimal)[0]
assert np.min(weights) > 0


def staged_transform():
    """Weighted set A; set B projected off A, then weighted within B."""
    T = np.zeros_like(S)
    T_A = weighted_transform(S[np.ix_(A, A)], weights[A])
    T[np.ix_(A, A)] = T_A
    projected_B = np.zeros((len(S), len(B)))
    projected_B[B, np.arange(len(B))] = 1.0
    projected_B[A] = -T_A @ T_A.T @ S[np.ix_(A, B)]
    metric = projected_B.T @ S @ projected_B
    T[:, B] = projected_B @ weighted_transform(metric, weights[B])
    return T


transforms = {"equal": matrix_power(S, -0.5),
              "weighted": weighted_transform(S, weights),
              "staged": staged_transform()}
identity = np.eye(len(S))
moves, populations, weighted_loss, plain_loss = {}, {}, {}, {}
for key, T in transforms.items():
    assert np.max(abs(T.T @ S @ T - identity)) < 1e-7
    square = np.diag((T - identity).T @ S @ (T - identity))
    moves[key] = square
    populations[key] = np.diag(T.T @ P @ T)
    assert abs(np.sum(populations[key]) - mol.nelectron) < 1e-6
    weighted_loss[key] = np.sum(weights * square)
    plain_loss[key] = np.sum(square)
assert weighted_loss["weighted"] < min(weighted_loss["equal"],
                                       weighted_loss["staged"])
assert plain_loss["equal"] < min(plain_loss["weighted"],
                                 plain_loss["staged"])
rydberg = {key: np.sum(populations[key][B]) for key in transforms}
assert rydberg["weighted"] < rydberg["equal"]

# Vanishing weight of the Rydberg group must reproduce the staged result.
S_half, S_inverse_half = matrix_power(S, 0.5), matrix_power(S, -0.5)
group_errors = []
for eps in (1e-3, 1e-4):
    w = np.where(minimal, weights, eps * weights)
    T = S_inverse_half @ polar_isometry(S_half * w)
    group_errors.append(np.max(abs(T - transforms["staged"])))
assert group_errors[1] < 1e-2
assert 8 < group_errors[0] / group_errors[1] < 12

# Orientation test: subshell-averaged against separate orbital weights.
turn = Rotation.from_euler("xyz", [20, 35, 50], degrees=True).as_matrix()
mol2, mf2, S_ao2, P_ao2 = run_water(geometry @ turn.T)
C2, _, atoms2, weights2 = pre_orbitals(mol2, S_ao2, P_ao2)
S2, P2 = C2.T @ S_ao2 @ C2, C2.T @ P_ao2 @ C2


def charge_with(overlap, density, w, atom_list):
    T = weighted_transform(overlap, w)
    return oxygen_charge(np.diag(T.T @ density @ T), atom_list)


shift_averaged = abs(charge_with(S, P, weights, atoms)
                     - charge_with(S2, P2, weights2, atoms2))
shift_separate = abs(charge_with(S, P, np.diag(P), atoms)
                     - charge_with(S2, P2, np.diag(P2), atoms2))
assert shift_averaged < 1e-6
assert shift_separate > 1e-5

print(f"Water, RHF/6-31G: O-H = {BOND:.2f} angstrom, angle = {ANGLE:.1f} deg")
print(f"  total energy = {mf.e_tot*HARTREE_EV:.3f} eV"
      f" = {mf.e_tot:.6f} hartree")
print(f"  orbitals: {len(A)} minimal, {len(B)} Rydberg;"
      f" smallest overlap eigenvalue = {np.linalg.eigvalsh(S)[0]:.4f}")
print(f"  sum of pre-orbital occupancies = {np.sum(weights):.4f} electrons")
print(f"  sum after orthogonalisation    = "
      f"{np.sum(populations['weighted']):.4f} electrons")
print("Shell: weight (electrons); rms displacement equal, weighted, staged")
shells = list(dict.fromkeys(names))
for name in shells:
    pick = names == name
    rms = [np.sqrt(np.mean(moves[k][pick])) for k in transforms]
    print(f"  {name}: {np.mean(weights[pick]):.5f};"
          f" {rms[0]:.4f}, {rms[1]:.4f}, {rms[2]:.4f}")
print("Shell: mean Fock value in eV, before; equal, weighted, staged")
for name in shells:
    pick = names == name
    before = np.mean(np.diag(F)[pick]) * HARTREE_EV
    after = [np.mean(np.diag(T.T @ F @ T)[pick]) * HARTREE_EV
             for T in transforms.values()]
    print(f"  {name}: {before:.2f}; {after[0]:.2f}, {after[1]:.2f},"
          f" {after[2]:.2f}")
print("Scheme: weighted loss, plain loss, Rydberg electrons, O charge (e)")
for key in transforms:
    print(f"  {key:8s}: {weighted_loss[key]:.4f}, {plain_loss[key]:.4f},"
          f" {rydberg[key]:.5f},"
          f" {oxygen_charge(populations[key], atoms):.4f}")
print("Rydberg weights times e: largest coefficient gap to staged result")
print(f"  e = 1e-3: {group_errors[0]:.2e}; e = 1e-4: {group_errors[1]:.2e}")
print("Change of O charge when the molecule is turned (e)")
print(f"  subshell-averaged weights: {shift_averaged:.1e}")
print(f"  separate orbital weights:  {shift_separate:.1e}")
print("PASS")
```

Printed output:

```
Two orbitals, overlap s = 0.60 (dimensionless)
  w1/w2 =     1: turn of 1 = 18.4349 deg, turn of 2 = 18.4349 deg
  w1/w2 =    10: turn of 1 =  3.1798 deg, turn of 2 = 33.6901 deg
  w1/w2 =   100: turn of 1 =  0.3410 deg, turn of 2 = 36.5289 deg
Three complex orbitals in five dimensions, weights [2.  1.  0.3]
  minimum loss, direct search = 0.65724292 (dimensionless)
  minimum loss, formula       = 0.65724292 (dimensionless)
  largest orbital difference  = 1.3e-06 (dimensionless)
  same, equal weights/Loewdin = 4.6e-07 (dimensionless)
Weights (1, e, e^2): largest difference from Gram-Schmidt
  e = 1e-01: 4.360e-02 (dimensionless)
  e = 1e-02: 4.677e-03 (dimensionless)
  e = 1e-03: 4.710e-04 (dimensionless)
  weights (1, e, e), e = 1e-5: 0.0925 (dimensionless)
Water, RHF/6-31G: O-H = 0.96 angstrom, angle = 104.5 deg
  total energy = -2067.628 eV = -75.983940 hartree
  orbitals: 7 minimal, 6 Rydberg; smallest overlap eigenvalue = 0.1002
  sum of pre-orbital occupancies = 12.9335 electrons
  sum after orthogonalisation    = 10.0000 electrons
Shell: weight (electrons); rms displacement equal, weighted, staged
  O 1s: 1.99999; 0.0603, 0.0364, 0.0357
  O 2s: 1.98291; 0.4587, 0.3024, 0.2997
  O 3s: 0.02698; 0.3269, 0.7342, 0.7499
  O 2p: 1.90567; 0.2427, 0.1849, 0.1846
  O 3p: 0.00669; 0.1771, 0.4973, 0.4998
  H 1s: 1.36187; 0.5385, 0.4636, 0.4612
  H 2s: 0.23139; 0.2853, 0.3957, 0.4491
Shell: mean Fock value in eV, before; equal, weighted, staged
  O 1s: -559.47; -557.38, -558.73, -558.76
  O 2s: -34.95; -23.46, -28.61, -28.05
  O 3s: 31.73; 40.80, 43.06, 42.90
  O 2p: -14.56; -9.20, -10.97, -10.96
  O 3p: 30.46; 32.80, 33.82, 33.80
  H 1s: -15.83; 1.53, 5.36, 5.88
  H 2s: 16.74; 22.36, 21.77, 21.09
Scheme: weighted loss, plain loss, Rydberg electrons, O charge (e)
  equal   : 1.5921, 1.3343, 0.14087, -0.5286
  weighted: 1.0567, 2.2192, 0.06211, -0.9530
  staged  : 1.0683, 2.3338, 0.06028, -0.9465
Rydberg weights times e: largest coefficient gap to staged result
  e = 1e-3: 7.09e-05; e = 1e-4: 7.09e-06
Change of O charge when the molecule is turned (e)
  subshell-averaged weights: 3.9e-13
  separate orbital weights:  1.3e-02
PASS
```
